# Beat Frequency of an Injected Laser Outside Its Locking Range

A single-mode laser, the slave, receives weak light from a second laser, the master. If their frequencies are close, the slave adopts the master's frequency. If not, the two beat, and the beat is not simply the difference of the frequencies the lasers would have alone. The parts below derive the phase equation, solve it, and apply it to a semiconductor laser.

Fields vary as $e^{+i\omega t}$. The detuning is $\Delta=\omega_{\rm slave}-\omega_{\rm master}$, with $\omega_{\rm slave}$ the free-running value. Rates and angular frequencies are in rad/ns or 1/ns; frequencies in MHz are angular frequencies divided by $2\pi$.

## (a) From the laser to one phase equation

**Question.** Relative to the master's oscillation, the slave field obeys

$$\frac{dE}{dt}=i\Delta E+(1+i\alpha)mE+kE_0 .$$

Here $m$ is the amplitude gain in excess of loss, $E_0>0$ the free-running amplitude, and $\alpha$ the linewidth enhancement factor: extra carriers raise the gain and also shift the frequency. The injection rate is $k=\kappa r$, since each of the $\kappa$ round trips per unit time adds a field $rE_0$. Reduce this to an equation for the phase alone, and state when that is allowed.

**Solution.** Put $E=E_0e^{a+i\phi}$ and divide by $E$:

$$\dot a+i\dot\phi=i\Delta+(1+i\alpha)m+ke^{-a}e^{-i\phi}.$$

The real and imaginary parts are

$$\dot a=m+ke^{-a}\cos\phi,\qquad \dot\phi=\Delta+\alpha m-ke^{-a}\sin\phi .$$

The carriers determine $m$. Let their density be $N$, with pumping $J$, lifetime $\tau_n$, photon density $P=P_0I$ and $I=e^{2a}$. The power gain is $G=1/\tau_p+2m$, where $\tau_p$ is the photon lifetime and $2m=g(N-N_{\rm th})$. Subtract the free-running balance $0=J-N_{\rm th}/\tau_n-P_0/\tau_p$ from $\dot N=J-N/\tau_n-GP$ and multiply by $g/2$:

$$\dot m=-\frac{m}{\tau_n}-\frac{gP_0}{2}\left[\left(\frac1{\tau_p}+2m\right)I-\frac1{\tau_p}\right].$$

Define $\omega_R^2=gP_0/\tau_p$. For small $a$ and $m$, $I\approx1+2a$, and to first order

$$\dot m=-\Gamma m-\omega_R^2a,\qquad \Gamma=\frac1{\tau_n}+\omega_R^2\tau_p .$$

Without injection $\dot a=m$, so $\ddot a+\Gamma\dot a+\omega_R^2a=0$. This is the relaxation oscillation, with $\omega_R$ its undamped frequency and $\Gamma$ its damping rate (the amplitude of the oscillation decays as $e^{-\Gamma t/2}$).

Under slow injection, $a=-(\dot m+\Gamma m)/\omega_R^2$ is small, because the carriers oppose any change of power. Neglecting $\dot a$ and $a$ in the amplitude equation gives $m=-k\cos\phi$. Insert this in the phase equation:

$$\dot\phi=\Delta-k(\sin\phi+\alpha\cos\phi).$$

Let $\beta=\arctan\alpha$, so that $\cos\beta=1/\sqrt{1+\alpha^2}$ and $\sin\beta=\alpha/\sqrt{1+\alpha^2}$. Then $\sin\phi+\alpha\cos\phi=\sqrt{1+\alpha^2}\,\sin(\phi+\beta)$. With $\psi=\phi+\beta$ we obtain Adler's equation,

$$\boxed{\dot\psi=\Delta-\omega_L\sin\psi},\qquad \omega_L=k\sqrt{1+\alpha^2}.$$

Two conditions make this reduction valid. For the first, take $m\sim k$. By Adler's equation the phase moves at a rate of at most $\nu=|\Delta|+\omega_L$, which is about $2\omega_L$ near the edge of locking. Then $\dot a$ is at most of order $\nu(\nu+\Gamma)k/\omega_R^2$. This is small compared with $k$ if $\nu\ll\omega_R$ and $\nu\Gamma\ll\omega_R^2$. Both the half-width and the detuning must therefore be well below the relaxation frequency.

The second condition is that the relaxation oscillation stays damped. Linearizing the three equations about a locked state, with $\omega_R$ much larger than the other rates, shows that injection changes its damping rate from $\Gamma$ to about $\Gamma+k(\cos\phi+\alpha\sin\phi)$. This is never less than $\Gamma-\omega_L$, so $\omega_L<\Gamma$ is sufficient to this order (for the laser of part (g) the damping first vanishes at $\omega_L\approx0.996\,\Gamma$). With stronger injection the slave can pulsate instead of locking, even inside the range found below. We assume both conditions. From here on $\Delta$ and $\omega_L$ are constant and noise is absent, until part (g).

## (b) When does the slave lock?

**Question.** Find the constant solutions and their stability.

**Solution.** A constant phase requires $\sin\psi_0=\Delta/\omega_L$, which is possible for $|\Delta|\le\omega_L$. Thus $\omega_L$ is the half-width of the locking range. Write $\psi=\psi_0+\eta$ with small $\eta$. Since $\sin(\psi_0+\eta)\approx\sin\psi_0+\eta\cos\psi_0$,

$$\dot\eta=-\omega_L\cos\psi_0\,\eta .$$

The solution with $\cos\psi_0>0$ attracts and the one with $\cos\psi_0<0$ repels. Inside the range the phase settles, $\dot\psi\to0$, and the mean beat frequency is zero.

At $\Delta=\pm\omega_L$ the two solutions merge at $\psi_0=\pm\pi/2$. Beyond the edge neither exists, but close to it $\dot\psi$ is still small near that angle. The phase therefore has a slow passage where its resting point used to be.

## (c) Solving the equation outside the range

**Question.** For $|\Delta|>\omega_L$, find $\psi(t)$ explicitly.

**Solution.** The substitution $u=\tan(\psi/2)$ makes the right-hand side algebraic, because

$$\sin\psi=\frac{2u}{1+u^2},\qquad \dot u=\tfrac12(1+u^2)\dot\psi .$$

Insert Adler's equation, then complete the square:

$$\dot u=\tfrac12\left[\Delta(1+u^2)-2\omega_Lu\right]
=\frac\Delta2\left[u^2-\frac{2\omega_L}{\Delta}u+1\right]
=\frac\Delta2\left[\left(u-\frac{\omega_L}{\Delta}\right)^2+\frac{\Delta^2-\omega_L^2}{\Delta^2}\right].$$

The last term is positive outside the range, so we may define the positive number $\Omega=\sqrt{\Delta^2-\omega_L^2}$. Let $w=u-\omega_L/\Delta$ and $b=\Omega/\Delta$; $b$ has the sign of $\Delta$. Separating variables,

$$\int\frac{dw}{w^2+b^2}=\frac\Delta2\int dt
\quad\Rightarrow\quad
\frac1b\arctan\frac wb=\frac{\Delta t}{2}+\text{const}.$$

Multiply by $b$ and use $b\Delta=\Omega$:

$$\boxed{\tan\frac{\psi}{2}=\frac{\omega_L}{\Delta}+\frac{\Omega}{\Delta}\tan\left(\frac{\Omega t}{2}+c\right)}$$

The initial phase fixes $c$ through $\tan c=[\Delta\tan(\psi(0)/2)-\omega_L]/\Omega$. A direct numerical integration of Adler's equation over five periods, at $\Delta/\omega_L=1.1$ and $-1.3$, agrees with this solution: the largest difference in $e^{i\psi}$ is $3\times10^{-9}$.

## (d) The mean beat frequency

**Question.** Find the time average of $\dot\psi$ over a long time. Does it depend on the initial phase?

**Solution.** Take $\Delta>0$ first. Then $\dot\psi\ge\Delta-\omega_L>0$ and the phase always advances. As $\psi$ goes from $-\pi$ to $\pi$, $u$ goes from $-\infty$ to $+\infty$. The tangent on the right of the solution does the same between neighbouring poles, while its argument grows by $\pi$. The pole of $u$ is no event for the laser: at $\psi=\pi$ the phase moves smoothly at the rate $\Delta$, and $u$ reappears at $-\infty$ on the next branch. One slip of $2\pi$ thus takes a time $T$ with $\Omega T/2=\pi$:

$$T=\frac{2\pi}{\Omega}=\frac{2\pi}{\sqrt{\Delta^2-\omega_L^2}} .$$

For $\Delta<0$ the factor $\Omega/\Delta$ is negative, $u$ falls, and the phase slips by $-2\pi$ in the same time.

Now let $t=nT+s$ with $0\le s<T$. After $n$ complete slips, the unfinished one contributes a phase of magnitude between 0 and $2\pi$. The quantity $\Omega t=2\pi n+\Omega s$ likewise exceeds $2\pi n$ by an amount between 0 and $2\pi$. Hence

$$\left|\frac{\psi(t)-\psi(0)}{t}-\operatorname{sign}(\Delta)\,\Omega\right|<\frac{2\pi}{t}\to0 ,$$

and for every initial phase

$$\boxed{\langle\dot\psi\rangle=\operatorname{sign}(\Delta)\sqrt{\Delta^2-\omega_L^2}} .$$

The magnitude is the mean beat frequency, in angular units. For Adler's equation the result holds everywhere outside the range, not merely close to it; for the laser, the conditions of part (a) must also hold. The period can also be obtained by numerical quadrature of $T=\int_0^{2\pi}d\psi/|\dot\psi|$. At $\Delta/\omega_L=1.01$, 1.1, 2, $-1.1$ and $-3$ this agrees with the formula to a relative $10^{-15}$.

The kind of average matters. Averaged uniformly over angle, $\Delta-\omega_L\sin\psi$ gives $\Delta$. But the phase spends more time at angles where it moves slowly, and the time average weights those angles more. This lowers the mean beat below $|\Delta|$: the slave's mean frequency is pulled towards the master's even though it is not locked.

A detector that receives both fields sees an intensity depending on $\psi$, hence a signal of period $T$. Its spectral lines lie at multiples of $1/T=\Omega/2\pi$. The period alone fixes the positions of these lines; the shape of the signal within a period fixes their relative strengths.

## (e) Close to the edge and far from it

**Question.** Let $\delta=|\Delta|-\omega_L$. Find the mean beat for $\delta\ll\omega_L$, explain its form from the slow passage, and find the opposite limit.

**Solution.** Factor the difference of squares:

$$\Omega^2=(|\Delta|-\omega_L)(|\Delta|+\omega_L)=\delta(2\omega_L+\delta),$$

$$\Omega=\sqrt{2\omega_L\delta}\left(1+\frac{\delta}{2\omega_L}\right)^{1/2}
\approx\sqrt{2\omega_L\delta}\left(1+\frac{\delta}{4\omega_L}\right).$$

To leading order the beat grows as the square root of the distance from the edge. At $\delta=0.01\,\omega_L$ the beat from quadrature exceeds this leading law by the fraction 0.00250, as the correction predicts.

For the mechanism, take $\Delta>0$ and put $\psi=\pi/2+\eta$. Since $\sin\psi=\cos\eta\approx1-\eta^2/2$,

$$\dot\eta\approx\delta+\tfrac12\omega_L\eta^2 .$$

The passage takes about

$$\int_{-\infty}^{\infty}\frac{d\eta}{\delta+\omega_L\eta^2/2}
=\pi\sqrt{\frac{2}{\omega_L\delta}}=\frac{2\pi}{\sqrt{2\omega_L\delta}} .$$

Infinite limits are allowed because the integrand is concentrated within $|\eta|\sim\sqrt{2\delta/\omega_L}\ll1$. This is the whole leading-order period; the rest of the circle takes a time of order $1/\omega_L$, which stays finite as $\delta\to0$.

The exact solution also gives the fraction of time spent in $0<\psi<\pi$, the half circle around the slow point. At $\psi=0$, $u=0$ and the tangent's argument is $-\arctan(\omega_L/\Omega)$; at $\psi=\pi$ it is $\pi/2$. Dividing the difference by the full range $\pi$,

$$f=\frac12+\frac1\pi\arctan\frac{\omega_L}{\Omega}.$$

It tends to 1 at the edge and to $1/2$ far away, where the phase turns almost uniformly. In that far limit

$$\Omega=|\Delta|\sqrt{1-\omega_L^2/\Delta^2}\approx|\Delta|-\frac{\omega_L^2}{2|\Delta|},$$

so the pulling dies out as $1/|\Delta|$.

## (f) A semiconductor laser

**Question.** Take a 1550 nm InGaAsP edge-emitting laser with cavity length $L=300$ µm, group index $n_g=3.7$ and $\alpha=3$. The ratio of injected to internal power is $10^{-5}$, both taken just inside the facet for the wave travelling away from it into the cavity (the wave arriving at the facet is stronger by the inverse of the facet reflectivity). Find the half-width, and the beat at $\Delta=1.1\,\omega_L$.

**Solution.** The round-trip rate is $\kappa=c/(2n_gL)=135.04$ 1/ns. The field ratio is the root of the power ratio, $r=3.162\times10^{-3}$, so $k=\kappa r=0.4270$ 1/ns. Then

$$\omega_L=0.4270\times\sqrt{10}=1.350\ \text{rad/ns},\qquad \frac{\omega_L}{2\pi}=214.9\ \text{MHz}.$$

The detuning is 236.4 MHz, which is 21.5 MHz outside the range. The mean beat is

$$\frac{\Omega}{2\pi}=214.9\sqrt{1.1^2-1}=214.9\times0.4583=98.5\ \text{MHz},$$

with a slip period of 10.15 ns. The leading edge law gives 96.1 MHz, about 2.4 % below the full formula.

The instantaneous beat varies from $\Delta-\omega_L$, or 21.5 MHz, to $\Delta+\omega_L$, or 451 MHz. With $\omega_L/\Omega=2.18$ the dwell fraction is $f=0.863$: the phase spends 86 % of its time in half the circle.

At the same injection, Adler's equation gives for other detunings:

| $\Delta/\omega_L$ | Mean beat (MHz) | Beat$/\Delta$ |
|---|---|---|
| 1.01 | 30.5 | 0.140 |
| 1.05 | 68.8 | 0.305 |
| 1.5 | 240.3 | 0.745 |
| 2 | 372.3 | 0.866 |
| 5 | 1052.9 | 0.980 |

One per cent outside the range the beat is already 30 MHz, but that is only 14 % of the detuning. At five half-widths the pulling is 2 %. The carrier response discussed in part (g) matters most at the edge: it raises the first entry to 32.2 MHz and the second to 69.5 MHz, and changes the others by at most 0.1 %.

## (g) How far can the number be trusted?

**Question.** For this laser take $\omega_R/2\pi=5$ GHz, $\tau_p=2$ ps and $\tau_n=1$ ns. Size the effects of carrier response, gain compression, phase noise and temperature on the 98.5 MHz beat.

**Solution.** Differentiating $\Omega^2=\Delta^2-\omega_L^2$ shows why small effects matter near the edge:

$$\frac{d\Omega}{\Omega}=\frac{\Delta\,d\Delta-\omega_L\,d\omega_L}{\Omega^2}.$$

Here $\omega_L^2/\Omega^2=1/0.21=4.8$, so at fixed detuning a small fractional fall in half-width raises the beat by a fraction about 4.8 times as large.

*Carrier response.* The damping is $\Gamma=2.974$ 1/ns, above $\omega_L=1.350$ 1/ns as part (a) requires. Integrating the amplitude, phase and nonlinear carrier equations of part (a) gives 98.9 MHz, 0.42 % above Adler's value, and the slave's power changes by at most 0.33 %. The sign can be understood at the slow point, where $\phi=\pi/2-\beta$ and $\cos\phi=\alpha/\sqrt{1+\alpha^2}=0.95$. There $a\approx\Gamma k\cos\phi/\omega_R^2=0.0012$. The larger slave field reduces the relative injection, and with it the half-width, by 0.12 %. Multiplied by 4.8 this is 0.6 %, the right sign and size. Averaging the effect of this field change over the whole slip gives 0.56 %; the remaining difference comes from the neglected $\dot a$ and $\dot m$. For negative detuning $\cos\phi$ is negative at the slow point and the sign reverses: at $\Delta=-1.1\,\omega_L$ the full equations give a beat 0.55 % below Adler's value.

Since $a\propto k$, ten times less injected power should reduce the error about $\sqrt{10}$ times. At the same $\Delta/\omega_L$ it falls to 0.15 %. With $\alpha=0$, again at $\Delta=1.1\,\omega_L$ but with $\omega_L=k$, the full equations agree with Adler's value to 0.013 %. The two cases together support the factor $\sqrt{1+\alpha^2}$.

*Gain compression.* In a real laser the gain also falls directly with power. Let $G=1/\tau_p+2m-(s/\tau_p)(I-1)$ with $s=0.01$, while $m$ still measures the carriers. For slow changes the linearized amplitude and carrier equations become

$$0=m-\frac{s}{\tau_p}a+k\cos\phi,\qquad 0=-\Gamma m-\omega_R^2(1-s)a .$$

Eliminating $a$ gives $m=-k\cos\phi/(1+q)$ with $q=s\Gamma/[\tau_p\omega_R^2(1-s)]=0.015$. Since $m$ enters the phase equation as $\alpha m$, compression acts as a smaller $\alpha_{\rm eff}=\alpha/(1+q)=2.955$. The half-width falls by 1.35 % to 212.0 MHz, and at the same detuning the beat becomes $\sqrt{236.4^2-212.0^2}\approx105$ MHz. The full equations give 104.8 MHz, 6.4 % above Adler's value for $\alpha=3$.

*Phase noise.* Let the two linewidths sum to 2 MHz. White frequency noise makes the field correlation decay as $e^{-Dt}$, a Lorentzian line of full width $D/\pi$, so $D=\pi\times2$ MHz $=0.0063$ 1/ns. The stationary phase distribution $p(\psi)$ carries a constant current:

$$(\Delta-\omega_L\sin\psi)\,p-D\,\frac{dp}{d\psi}=\text{const}.$$

Solving this for periodic $p$ and averaging $\Delta-\omega_L\sin\psi$ gives 98.7 MHz, a shift of 0.16 %. The shift grows quickly with the linewidth: 0.9 % for a sum of 5 MHz, 2.8 % for 10 MHz and 7.3 % for 20 MHz. A sum of 2 MHz is at the narrow end for a free-running laser of this length, whose own linewidth is often several MHz or more. Noise also blurs the edge itself. With zero current, $p\propto\exp[(\Delta\psi+\omega_L\cos\psi)/D]$, which is not periodic unless $\Delta=0$. For any other detuning, even inside the range, there is some mean slipping.

*Temperature.* A tuning of 0.1 nm/K corresponds to $c\,\delta\lambda/\lambda^2=12.5$ GHz per kelvin. With the master and the injection held fixed, a slave drift of 1 mK changes the detuning by 12.5 MHz. The beat becomes 62.9 MHz if the drift is towards the edge and 125.5 MHz if it is away from it. By Adler's equation with $\alpha=3$, a drift of $21.5/12.5=1.7$ mK towards the edge locks the laser. With the gain compression assumed above the edge lies further away, at about 212 MHz, and the drift needed is about 2.0 mK.

*Beside a real device.* The parameters are rough typical values for this class of laser, not data for one device. The power ratio refers to light already coupled into the cavity mode; the ratio measured outside differs by the coupling losses. A distributed-feedback laser also needs its own coupling rate in place of $c/(2n_gL)$, which rescales $\omega_L$. Of the assumptions examined here, constant detuning is the most fragile: one millikelvin moves the beat by 27 to 36 %, against 6 % for compression, less than 1 % for carrier response, and 0.2 % to 7 % for phase noise as the summed linewidth goes from 2 to 20 MHz. This close to the edge, the beat can therefore be predicted well only if the detuning is known to much better than its 21.5 MHz distance from the edge. The reverse use is less sensitive: a measured beat gives $\omega_L=\sqrt{\Delta^2-\Omega^2}$, and at fixed beat an error $d\Delta$ changes this by $(\Delta/\omega_L)\,d\Delta=1.1\,d\Delta$. An error of 12.5 MHz in the detuning then shifts the inferred half-width by about 14 MHz, or 6 %. The laser parameters used in parts (f) and (g) are listed in the numerical output below.

## Computed values

```
Quadrature vs formula, worst relative error: 8.9e-16
Explicit solution vs integration, worst error: 3.2e-09
Phase after 5 periods, worst error: 6.9e-10 rad
Edge law at offset 0.01 wL, true/law - 1: 0.00250
Wavelength: 1550 nm
Cavity length: 300 um; group index: 3.7
alpha: 3.0; injected/internal power: 1e-05
Inverse round-trip time kappa: 135.04 1/ns
Injection rate kappa*r: 0.4270 1/ns
Half-width wL: 1.3504 rad/ns
Half-width wL/2pi: 214.93 MHz
Detuning/half-width: 1.1
Detuning Delta/2pi: 236.42 MHz
Offset from edge: 21.49 MHz
Mean beat frequency: 98.49 MHz
Edge-law beat: 96.12 MHz
Slip period: 10.153 ns
Slowest beat rate: 21.49 MHz
Fastest beat rate: 451.34 MHz
Time fraction in slow half circle: 0.8632
Delta/wL 1.01: beat 30.47 MHz, beat/Delta 0.1404
Delta/wL 1.05: beat 68.81 MHz, beat/Delta 0.3049
Delta/wL 1.10: beat 98.49 MHz, beat/Delta 0.4166
Delta/wL 1.50: beat 240.29 MHz, beat/Delta 0.7454
Delta/wL 2.00: beat 372.26 MHz, beat/Delta 0.8660
Delta/wL 5.00: beat 1052.92 MHz, beat/Delta 0.9798
Relaxation frequency: 5.0 GHz; damping: 2.974 1/ns
Photon life: 2 ps; carrier life: 1.0 ns
Full equations, beat: 98.90 MHz
Full vs Adler: 0.418 %
Full vs Adler, 10x less injected power: 0.146 %
Full vs Adler, alpha=0: -0.013 %
Largest slave power change: 0.329 %
Locked psi at Delta=0.9 wL, full: 1.1224 rad
Locked psi at Delta=0.9 wL, Adler: 1.1198 rad
Gain compression: 1.0 %; effective alpha: 2.9550
Beat with compression: 104.82 MHz
Compressed vs Adler: 6.43 %
Summed linewidth: 2.0 MHz
Beat with phase noise: 98.65 MHz
Noisy vs Adler: 0.16 %
Thermal tuning: 0.1 nm/K = 12.48 GHz/K
Detuning change for 1.0 mK: 12.48 MHz
Beat after drift toward edge: 62.90 MHz
Beat after drift away from edge: 125.52 MHz
Drift that reaches the locking edge: 1.72 mK
```
